\section*{Margin comments on the axial buckling of a cylindrical shell: the perfect cylinder}

\paragraph{Beside the statement of the result.}
A cylinder of radius $R$ and wall thickness $h$ carries an axial compressive force $N$ per unit length of circumference. Its wall is isotropic and linearly elastic at every load considered, with Young modulus $E$ and Poisson ratio $\nu$. With
\begin{equation}
Y=Eh,\qquad D=\frac{Eh^3}{12(1-\nu^2)},\qquad c=\sqrt{3(1-\nu^2)},
\end{equation}
the classical buckling load and stress are
\begin{equation}
N_{\rm cr}=\frac{2\sqrt{DY}}{R},\qquad \sigma_{\rm cr}=\frac{N_{\rm cr}}{h}=\frac{Eh}{cR}.
\end{equation}
The assumption examined here is that the unloaded wall is a perfect cylinder. It is replaced by a wall with a small stress-free axisymmetric ripple. The other premises stay: Donnell's shallow-shell equations, no pressure difference across the wall, a dead axial load, and patterns that repeat along the axis, so that the ends play no part.

\paragraph{Beside the strain definitions: where a ripple can be put in.}
Let $x$ run along the axis and $y$ along the circumference. The unloaded wall has the outward deviation $w_0(x,y)$ from the cylinder. Loading adds the outward displacement $w$ and the tangential displacements $u,v$. With the total deviation $z=w+w_0$, and subscripts after a comma for derivatives, the membrane strains are
\begin{equation}
\begin{aligned}
\varepsilon_x&=u_{,x}+\tfrac12\left(z_{,x}^2-w_{0,x}^2\right),\\
\varepsilon_y&=v_{,y}+\frac{w}{R}+\tfrac12\left(z_{,y}^2-w_{0,y}^2\right),\\
\gamma_{xy}&=u_{,y}+v_{,x}+z_{,x}z_{,y}-w_{0,x}w_{0,y}.
\end{aligned}
\end{equation}
They vanish when $u=v=w=0$, so the ripple itself is free of stress. The combination $\varepsilon_{x,yy}+\varepsilon_{y,xx}-\gamma_{xy,xy}$ removes $u$ and $v$. Let $F$ be the stress function, with tensile forces per length $N_x=F_{,yy}$, $N_y=F_{,xx}$ and $N_{xy}=-F_{,xy}$. Hooke's law then gives
\begin{equation}
\frac{\nabla^4F}{Y}=\frac{w_{,xx}}{R}+z_{,xy}^2-z_{,xx}z_{,yy}-w_{0,xy}^2+w_{0,xx}w_{0,yy}.
\end{equation}
Balance of forces normal to the wall reads
\begin{equation}
D\nabla^4w+\frac{N_y}{R}-N_xz_{,xx}-2N_{xy}z_{,xy}-N_yz_{,yy}=0 .
\end{equation}
Bending moments come from the added curvature, hence $w$ in the first term. The membrane forces act on the actual shape, hence $z$ in the last three.

\paragraph{Beside the linearised equations: where perfection enters.}
For $w_0=0$ the state before buckling is a uniform expansion with $N_x=-N$ and $N_y=0$. A small further deflection $w_1$ with stress function $f$ then obeys equations with constant coefficients:
\begin{equation}
D\nabla^4w_1+\frac{f_{,xx}}{R}+Nw_{1,xx}=0,\qquad \frac{\nabla^4f}{Y}=\frac{w_{1,xx}}{R}.
\end{equation}
This is the place of the assumption. Constant coefficients let each product $\cos kx\cos ly$ solve the problem by itself. Inserting it gives
\begin{equation}
N=Ds+\frac{Y}{R^2s},\qquad s=\frac{(k^2+l^2)^2}{k^2}.
\end{equation}
The minimum over $s$ lies at $s=\sqrt{Y/D}/R$ and equals $N_{\rm cr}$. It fixes one combination of $k$ and $l$ and leaves a curve of modes,
\begin{equation}
k^2+l^2=k_0k,\qquad k_0=\left(\frac{Y}{DR^2}\right)^{1/4}.
\end{equation}
This is the Koiter circle in the plane of wave numbers. Its axisymmetric member has $l=0$, $k=k_0$ and the half wavelength $\pi/k_0=\pi(DR^2/Y)^{1/4}$. Two relations that follow from the definitions are used below:
\begin{equation}
k_0^2R=\frac{2c}{h},\qquad N_{\rm cr}k_0^2=\frac{2Y}{R^2}.
\end{equation}

\paragraph{Beside ``before buckling the wall stays straight''.}
Now let the unloaded wall have the ripple $w_0=a\cos k_0x$, with $a>0$. Its wave number is that of the axisymmetric mode. The choice $a>0$ costs no generality, because a shift of the origin by half a wavelength reverses the sign. Write $\lambda=N/N_{\rm cr}$ and take $\lambda<1$.

In an axisymmetric state $\varepsilon_y=w/R$, and Hooke's law gives $N_y=Yw/R-\nu N$. The mean of $w$ adjusts so that the mean of $N_y$ is zero. For the periodic part $b\cos k_0x$ of $w$, the normal balance becomes
\begin{equation}
\left(Dk_0^4+\frac{Y}{R^2}\right)b=Nk_0^2(a+b).
\end{equation}
The bracket equals $2Y/R^2=N_{\rm cr}k_0^2$, so $b=\lambda(a+b)$. The total ripple amplitude $A=a+b$ and the hoop force are
\begin{equation}
A=\frac{a}{1-\lambda},\qquad N_y=\frac{Y\lambda A}{R}\cos k_0x .
\end{equation}
The quadratic terms of the compatibility equation vanish for a shape without $y$ dependence, so this amplification holds within the Donnell equations without an expansion in $a$. The wall now carries two periodic fields that the perfect wall lacks: an axial curvature and a hoop force.

\paragraph{Beside the same linearised equations, with the ripple kept.}
Let $\xi=k_0x$, $\eta=k_0y$ and $f=-Y\varphi/(Rk_0^2)$, and measure the ripple by
\begin{equation}
\alpha=k_0^2RA=\frac{2c\,\delta}{1-\lambda},\qquad \delta=\frac ah .
\end{equation}
Linearising the compatibility equation and the normal balance about the rippled state gives, with derivatives now taken in $\xi$ and $\eta$,
\begin{equation}
\begin{aligned}
\nabla^4\varphi&=-w_{1,\xi\xi}-\alpha\cos\xi\;w_{1,\eta\eta},\\
0&=\nabla^4w_1-\varphi_{,\xi\xi}+2\lambda w_{1,\xi\xi}-\alpha\cos\xi\left(\lambda w_{1,\eta\eta}+\varphi_{,\eta\eta}\right).
\end{aligned}
\end{equation}
At $\alpha=0$ these are the equations of the perfect shell. For $\alpha\neq0$ the factor $\cos\xi$ couples a wave of axial wave number $\kappa=k/k_0$ to waves of wave numbers $\kappa\pm1$ at the same $\ell=l/k_0$.

\paragraph{Beside the Koiter circle: why the coupling is resonant.}
In scaled form the circle is $\kappa^2-\kappa+\ell^2=0$. For $0<\ell<\tfrac12$ it has two roots with
\begin{equation}
\kappa_1+\kappa_2=1,\qquad \kappa_1\kappa_2=\ell^2 .
\end{equation}
The sum is the wave number of the ripple. Since $\cos\xi\cos\kappa_1\xi$ contains $\tfrac12\cos\kappa_2\xi$, the ripple joins the two modes that share a circumferential wave number and the same critical load. Coupling of equal levels shifts them in first order of $\alpha$. Coupling to waves away from the circle acts in second order, at fixed $\ell>0$.

\paragraph{Beside ``the modes are independent'': the two-mode calculation.}
Take $w_1=(C_1\cos\kappa_1\xi+C_2\cos\kappa_2\xi)\cos\ell\eta$. On the circle $\kappa_i^2+\ell^2=\kappa_i$, so $\nabla^4$ multiplies mode $i$ by $\kappa_i^2$. With $j$ for the other member of the pair, the first equation gives the stress amplitude
\begin{equation}
\varphi_i=C_i+\frac{\alpha\ell^2}{2\kappa_i^2}C_j .
\end{equation}
In the second equation the terms linear in $\alpha$ come from three places: the correction in $\varphi_i$, the curvature acting on $\varphi_j$, and the hoop force acting on $C_j$. They contribute $\tfrac12$, $\tfrac12$ and $\tfrac12\lambda$ times $\alpha\ell^2C_j$. Hence
\begin{equation}
2(1-\lambda)\kappa_i^2C_i+\alpha\ell^2\left(1+\frac\lambda2\right)C_j=0 .
\end{equation}
The two equations, for $i=1$ and $i=2$, have a nonzero solution when
\begin{equation}
4(1-\lambda)^2\kappa_1^2\kappa_2^2=\alpha^2\ell^4\left(1+\frac\lambda2\right)^2 .
\end{equation}
Because $\kappa_1\kappa_2=\ell^2$, the wave numbers cancel. As $\alpha\to0$ the load tends to $\lambda=1$, and the bracket on the right may be taken there:
\begin{equation}
1-\lambda=\tfrac34\alpha .
\end{equation}
All pairs become neutral at the same load in this order, whatever their $\ell$. The ripple lowers the load of the circle without selecting a place on it. At $\lambda=1$ the curvature supplies two thirds of the coupling and the hoop force one third.

\paragraph{Beside $N_{\rm cr}$: the first correction.}
The ripple strength $\alpha$ itself contains the amplification $1/(1-\lambda)$. Inserting it gives $(1-\lambda)^2=\tfrac32c\,\delta$, and so
\begin{equation}
\boxed{\;\frac{N}{N_{\rm cr}}=1-\sqrt{\frac{3c}{2}\,\frac ah}\;}
\end{equation}
to leading order in $a/h$. The power one half has two sources. The coupling lowers the load in proportion to the ripple present under load, and that ripple grows as the inverse of the remaining distance to $N_{\rm cr}$. The slope of the load against $a$ is therefore infinite at $a=0$: the perfect cylinder is a singular point of the load as a function of shape. Radius and modulus enter through $N_{\rm cr}$ alone, while the relative loss depends on $a/h$ and $\nu$.

\paragraph{Beside the word ``small'': a bound for a finite ripple.}
A statement without an expansion in $\delta$ follows from the energy. Up to a positive factor, the second variation of the potential energy about the rippled state is
\begin{equation}
\int\left[(\nabla^2w_1)^2+(\nabla^2\varphi)^2-2\lambda w_{1,\xi}^2+\lambda\alpha\cos\xi\;w_{1,\eta}^2\right]d\xi\,d\eta ,
\end{equation}
where $\varphi$ is found from $w_1$ by the compatibility equation. At $\lambda=0$ the integral is positive for every deflection that varies around the circumference. If it reaches zero for one trial deflection at some load, the axisymmetric state has lost its positive second variation at that load or below. The trial thus gives an upper bound on the load at which stability is first lost.

Take $w_1=\sin(\xi/2)\cos\ell\eta$. For $a>0$ the product $\cos\xi\sin(\xi/2)$ contains $-\tfrac12\sin(\xi/2)$, and this sign lowers the energy. The product also contains $\tfrac12\sin(3\xi/2)$, so $\varphi$ has two parts, and both are kept. The normalised integral is
\begin{equation}
\begin{aligned}
P={}&\left(\tfrac14+\ell^2\right)^2+\frac{\left(\tfrac14-\tfrac12\alpha\ell^2\right)^2}{\left(\tfrac14+\ell^2\right)^2}+\frac{\left(\tfrac12\alpha\ell^2\right)^2}{\left(\tfrac94+\ell^2\right)^2}\\
&-\tfrac12\lambda-\tfrac12\lambda\alpha\ell^2 .
\end{aligned}
\end{equation}
At $\ell=\tfrac12$, the top of the circle, it reduces to
\begin{equation}
4P=2(1-\lambda)-\alpha\left(1+\frac\lambda2\right)+\frac{\alpha^2}{4}+\frac{\alpha^2}{100}.
\end{equation}
Setting $P=0$ and letting $\alpha\to0$ returns $1-\lambda=\tfrac34\alpha$. The bound and the two-mode calculation agree in leading order.

\paragraph{Beside the elastic constants: numbers for an aluminium can wall.}
The model can has $R=33$~mm, $h=0.1$~mm and length $L=100$~mm. Its wall is modelled as untextured polycrystalline aluminium. The compiled room-temperature values of Blaschke are $C_{11}=106.75$~GPa, $C_{12}=60.41$~GPa and $C_{44}=28.34$~GPa. The bulk modulus is $B=(C_{11}+2C_{12})/3$. For the shear modulus $G$ the model takes the mean of the Voigt and Reuss values,
\begin{equation}
\begin{aligned}
G_V&=\frac{C_{11}-C_{12}+3C_{44}}5,\\
G_R&=\frac{5(C_{11}-C_{12})C_{44}}{4C_{44}+3(C_{11}-C_{12})}.
\end{aligned}
\end{equation}
Then $E=9BG/(3B+G)=70.4$~GPa and $\nu=(3B-2G)/(6B+2G)=0.345$, so $c=1.63$. For the perfect wall
\begin{equation}
\begin{aligned}
\sigma_{\rm cr}&=131\ {\rm MPa},\\
2\pi RN_{\rm cr}&=2.72\ {\rm kN},\\
\pi/k_0&=3.17\ {\rm mm}.
\end{aligned}
\end{equation}
These are elastic loads of the model; yielding is excluded by the premise of linear elasticity.

\paragraph{Beside the circumferential wave number.}
The deflection must close around the can, so $l=n/R$ with integer $n$. The top of the circle would need $n=k_0R/2=16.38$. The trial deflection for the can uses the integer below it, $n=16$, and therefore $\ell=n/(k_0R)=0.488$ in $P$. The resulting values are upper bounds for a deflection that closes.

\paragraph{Beside the load: how large the correction is.}
The ripple amplitudes are assumed: $0.1$, $1$ and $10$~$\mu$m. The second column of the table is the leading correction $\sqrt{3c\,\delta/2}$. The third is $1-\lambda$ at the first zero of $P$ as the load rises from zero, with $\alpha=2c\,\delta/(1-\lambda)$. Since the trial load is an upper bound, the third column is a loss that the model shell suffers at least.

\begin{center}
\begin{tabular}{ccc}
$a$ ($\mu$m) & leading loss (percent) & loss at least (percent)\\
\hline
$0.1$ & $4.94$ & $4.78$\\
$1$ & $15.6$ & $14.8$\\
$10$ & $49.4$ & $41.9$
\end{tabular}
\end{center}

For the largest ripple, $a/h=0.100$. The bound then places the loss of stability at or below $76.2$~MPa, against $131$~MPa for the perfect wall. The leading formula gives $66.4$~MPa. In all three rows it predicts a greater loss than the trial deflection guarantees.

Read in reverse, the leading formula gives the ripple that costs a chosen fraction $\Delta$ of the load:
\begin{equation}
a=\frac{2h\Delta^2}{3c}.
\end{equation}
For a loss of $10$ percent this is $0.410$~$\mu$m. Halving the permitted loss divides the permitted ripple by four.

\paragraph{Beside the condition on length.}
A long tube can also bend as a column. For pinned ends, Euler's column theory with the thin-tube values $I=\pi R^3h$ and area $2\pi Rh$ gives the strain $\tfrac12(\pi R/L)^2$. The perfect shell buckles at the strain $h/(cR)$. The two are equal at
\begin{equation}
L_{\rm E}=\pi R\sqrt{\frac{cR}{2h}}=1.70\ {\rm m}.
\end{equation}
The can is shorter than this, so shell buckling has the lower strain. A ripple that lowers the shell load to $\lambda N_{\rm cr}$ moves the crossover to $L_{\rm E}/\sqrt\lambda$, if the column load is kept at its value for the straight wall. The length $L$ holds $31.6$ half wavelengths of the ripple; the calculation treats this finite train as periodic.